**HCl dose for half the bifluoride in 0.1 M HF, and the etch-rate change**

The program calculates the HCl concentration A that halves [HF₂⁻] at fixed total HF concentration C, and the resulting change of the rate R = a[HF] + b[HF₂⁻]. Ka is the dissociation constant of HF, and K is the formation constant of HF₂⁻ from HF and F⁻. The program asserts that the closed formulas for the compositions, the dose, the rate change and the break-even ratio b/a agree with mass-action rate equations integrated to a stationary state. It also asserts that bifluoride falls over a series of increasing HCl doses, that the second root of the quadratic needs base, and that the dose tends to 1.5 times the original [H⁺] for very weak dissociation. Further assertions confirm that the rate change is positive at half the crossover concentration and negative at twice that concentration. For the rough parameters used, the output gives a dose of 0.016 M and a rate increase of 1.2 %, with a break-even b/a of 5.0 against the assumed 4. Davies activities raise the dose to 0.021 M. Plausible changes in b/a, or an inert HF dimer, can reverse the sign of the rate change.

## Numerical verification

```python
"""HCl dose that halves bifluoride in dilute HF, and the change of oxide etch rate.

Equilibria: HF = H+ + F- (Ka, in M); HF + F- = HF2- (K, in 1/M).
Symbols: C total fluorine as HF, A added HCl, H=[HF], F=[F-], X=[HF2-],
h=[H+], all in M. Etch rate R = a*H + b*X in nm/min.
Result under test, with r = H1/H0 (0: no HCl, 1: half the bifluoride):
  A = 2*h0*r**2 - F0/(2*r) - X0/2
  R1 - R0 = a*(F0 - F1 + X0) - b*X0/2
  break-even b/a = 2 + 2/(K*H0) - 1/(K*H1)
The independent road is time integration of mass-action rate equations.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

C = 0.1
Ka = 6.8e-4
K = 4.0
a = 10.0
b = 40.0


def closed_form(total, ka=Ka, k=K):
    """Compositions (H, F, X, h) before and after halving, and the HCl dose."""
    def free_fluoride(H):
        return np.sqrt(ka * H / (1 + k * H))
    H0 = brentq(lambda H: H + free_fluoride(H) * (1 + 2 * k * H) - total,
                0.0, total, xtol=1e-15)
    F0 = free_fluoride(H0)
    X0 = k * H0 * F0
    h0 = F0 + X0
    X1 = X0 / 2
    s = total - 2 * X1
    H1 = (s + np.sqrt(s * s - 4 * X1 / k)) / 2
    F1 = X1 / (k * H1)
    h1 = ka * H1 / F1
    r = H1 / H0
    dose = 2 * h0 * r**2 - F0 / (2 * r) - X0 / 2
    return (H0, F0, X0, h0), (H1, F1, X1, h1), dose


def break_even(total, k=K):
    before, after, _ = closed_form(total, k=k)
    return 2 + 2 / (k * before[0]) - 1 / (k * after[0])


def kinetic(total, acid):
    """Let unmixed HF and HCl react until the composition is stationary."""
    speed = 1.0e3  # arbitrary; it does not affect the stationary state

    def rates(t, y):
        H, F, X, h = y
        dissociation = speed * (Ka * H - h * F)
        association = speed * (H * F - X / K)
        return [-dissociation - association, dissociation - association,
                association, dissociation]
    run = solve_ivp(rates, (0, 100), [total, 0.0, 0.0, acid],
                    method="LSODA", rtol=1e-10, atol=1e-13)
    assert run.success
    return run.y[:, -1]


def equilibrium(total, acid, ka=Ka, k=K, dimer=0.0, davies=False):
    """Root of the balances, optionally with (HF)2 or Davies activities."""
    if dimer > 0:
        H_max = (-1 + np.sqrt(1 + 8 * dimer * total)) / (4 * dimer)
    else:
        H_max = total
    ka_eff = ka
    for _ in range(40 if davies else 1):
        def fluoride(H):
            return (total - H - 2 * dimer * H * H) / (1 + 2 * k * H)

        def charge(H):
            F = fluoride(H)
            return ka_eff * H - F * (F + k * H * F + acid)
        H = brentq(charge, 0.0, H_max, xtol=1e-16, rtol=1e-14)
        F = fluoride(H)
        X = k * H * F
        h = F + X + acid
        if davies:
            root = np.sqrt(h)  # ionic strength equals h for these 1:1 ions
            log_gamma = -0.509 * (root / (1 + root) - 0.3 * h)
            ka_eff = ka / 10**(2 * log_gamma)
    return np.array([H, F, X, h])


def halving(total, **options):
    start = equilibrium(total, 0.0, **options)
    dose = brentq(lambda acid: equilibrium(total, acid, **options)[2]
                  - start[2] / 2, 0.0, total, xtol=1e-16, rtol=1e-12)
    return start, equilibrium(total, dose, **options), dose


def rate(state, slope_hf=a, slope_bif=b):
    return slope_hf * state[0] + slope_bif * state[2]


# Closed formulas against the time integration
before, after, dose = closed_form(C)
kin0 = kinetic(C, 0.0)
kin_dose = brentq(lambda acid: kinetic(C, acid)[2] - kin0[2] / 2,
                  0.2 * dose, 3 * dose, xtol=1e-10)
kin1 = kinetic(C, kin_dose)
assert np.allclose(before, kin0, rtol=1e-6, atol=0)
assert np.allclose(after, kin1, rtol=1e-5, atol=0)
assert abs(kin_dose / dose - 1) < 1e-5

# Rate change and break-even ratio
H0, F0, X0, h0 = before
H1, F1, X1, h1 = after
change = a * (F0 - F1 + X0) - b * X0 / 2
assert abs(change - (rate(kin1) - rate(kin0))) < 1e-5
ratio_star = break_even(C)
kin_ratio = (kin1[0] - kin0[0]) / (kin0[2] - kin1[2])
assert abs(ratio_star / kin_ratio - 1) < 1e-4

# Bifluoride falls steadily with acid, so the dose is unique
series = [kinetic(C, acid)[2] for acid in np.linspace(0, 3 * dose, 7)]
assert np.all(np.diff(series) < 0)

# The other root of the quadratic needs base, not acid
H_small = C - 2 * X1 - H1
F_large = X1 / (K * H_small)
dose_other = Ka * H_small / F_large - F_large - X1
assert dose_other < 0

# Weak-dissociation limit of dose/h0, from the full balances
weak0, weak1, weak_dose = halving(C, ka=1e-10)
weak_factor = weak_dose / weak0[3]
assert abs(weak_factor - 1.5) < 1e-3

# Sign reversal with concentration, checked by time integration
C_cross = brentq(lambda total: break_even(total) - b / a, 0.02, 2.0)
side_changes = []
for total in (0.5 * C_cross, 2 * C_cross):
    side_dose = closed_form(total)[2]
    start, end = kinetic(total, 0.0), kinetic(total, side_dose)
    assert abs(end[2] / start[2] - 0.5) < 1e-5
    side_changes.append(100 * (rate(end) / rate(start) - 1))
assert side_changes[0] > 0 > side_changes[1]

# Numbers for the example
R0, R1 = rate(before), rate(after)
print(f"Total HF C: {C:.3f} M; Ka: {Ka:.2e} M; K: {K:.1f} 1/M")
print(f"Rate slopes a, b: {a:.1f}, {b:.1f} nm/min per M")
for name, s in (("No HCl", before), ("Halved", after)):
    print(f"{name}: HF {s[0]:.5f}, F- {s[1]:.5f}, HF2- {s[2]:.5f}, "
          f"H+ {s[3]:.5f} M")
    print(f"{name}: pH (ideal) {-np.log10(s[3]):.2f}")
print(f"Ratio r = H1/H0: {H1 / H0:.4f}")
print(f"HCl dose, formula: {dose:.5f} M")
print(f"HCl dose, time integration: {kin_dose:.5f} M")
print(f"Simple estimate 1.5*h0: {1.5 * h0:.5f} M")
print(f"Dose/h0 here: {dose / h0:.3f}; for Ka = 1e-10 M: {weak_factor:.4f}")
stock = 12.0
print(f"Volume of {stock:.0f} M HCl per litre of bath: "
      f"{1000 * dose / stock:.2f} mL")
print(f"Dose for the other root (negative = base): {dose_other:.4f} M")
print(f"Rate without HCl: {R0:.4f} nm/min")
print(f"Rate with HCl: {R1:.4f} nm/min")
print(f"HF part of change: {a * (H1 - H0):+.4f} nm/min")
print(f"HF2- part of change: {b * (X1 - X0):+.4f} nm/min")
print(f"Rate change: {change:+.4f} nm/min = {100 * change / R0:+.2f} %")
print(f"Break-even b/a: {ratio_star:.3f}; used b/a: {b / a:.2f}")
print(f"Simple break-even 2 + 1/(K*C): {2 + 1 / (K * C):.2f}")
print(f"Crossover total HF for used b/a: {C_cross:.4f} M")
print(f"Change at half the crossover C: {side_changes[0]:+.2f} %")
print(f"Change at twice the crossover C: {side_changes[1]:+.2f} %")

# Size of neglected effects and uncertain parameters
cases = (("Davies activities", dict(davies=True)),
         ("K = 3 1/M", dict(k=3.0)),
         ("K = 5 1/M", dict(k=5.0)),
         ("Inert dimer, constant 3 1/M", dict(dimer=3.0)))
for name, options in cases:
    start, end, case_dose = halving(C, **options)
    case_ratio = (end[0] - start[0]) / (start[2] - end[2])
    case_change = 100 * (rate(end) / rate(start) - 1)
    print(f"{name}: dose {case_dose:.5f} M, rate {case_change:+.2f} %, "
          f"break-even b/a {case_ratio:.2f}")
for ratio in (3.0, 6.0):
    low = rate(before, a, ratio * a)
    high = rate(after, a, ratio * a)
    print(f"b/a = {ratio:.0f}: rate change {100 * (high / low - 1):+.2f} %")
offset = -0.5
print(f"Offset {offset:.1f} nm/min in the law: rate change "
      f"{100 * change / (R0 + offset):+.2f} %")
diluted_C = C * (1 - dose / stock)
diluted = equilibrium(diluted_C, dose)
print(f"Dilution by the added acid: {100 * (rate(diluted) / R1 - 1):+.2f} % "
      "of rate")
water_product = 1.0e-14
print(f"OH- without HCl: {water_product / h0:.1e} M")

film_nm, area_per_ml, density, molar_mass = 10.0, 1.0, 2.2, 60.08
oxide_M = film_nm * 1e-7 * area_per_ml * density / molar_mass * 1000
used_percent = 100 * 6 * oxide_M / C
print(f"HF used by {film_nm:.0f} nm oxide at {area_per_ml:.0f} cm2/mL "
      f"(6 HF per SiO2): {used_percent:.2f} %")

activation_eV, temperature = 0.35, 298.15
boltzmann_eV = constants.k / constants.e
warm = np.exp(activation_eV / boltzmann_eV
              * (1 / temperature - 1 / (temperature + 1)))
print(f"Bath 1 K warmer, activation energy {activation_eV:.2f} eV: "
      f"{100 * (warm - 1):+.2f} % of rate")
print("success")
```

Output:

```
Total HF C: 0.100 M; Ka: 6.80e-04 M; K: 4.0 1/M
Rate slopes a, b: 10.0, 40.0 nm/min per M
No HCl: HF 0.08860, F- 0.00667, HF2- 0.00236, H+ 0.00903 M
No HCl: pH (ideal) 2.04
Halved: HF 0.09451, F- 0.00313, HF2- 0.00118, H+ 0.02056 M
Halved: pH (ideal) 1.69
Ratio r = H1/H0: 1.0667
HCl dose, formula: 0.01625 M
HCl dose, time integration: 0.01625 M
Simple estimate 1.5*h0: 0.01355 M
Dose/h0 here: 1.799; for Ka = 1e-10 M: 1.5001
Volume of 12 M HCl per litre of bath: 1.35 mL
Dose for the other root (negative = base): -0.0957 M
Rate without HCl: 0.9806 nm/min
Rate with HCl: 0.9924 nm/min
HF part of change: +0.0591 nm/min
HF2- part of change: -0.0473 nm/min
Rate change: +0.0118 nm/min = +1.20 %
Break-even b/a: 4.998; used b/a: 4.00
Simple break-even 2 + 1/(K*C): 4.50
Crossover total HF for used b/a: 0.1480 M
Change at half the crossover C: +2.28 %
Change at twice the crossover C: -1.65 %
Davies activities: dose 0.02059 M, rate +1.39 %, break-even b/a 5.06
K = 3 1/M: dose 0.01560 M, rate +1.87 %, break-even b/a 5.95
K = 5 1/M: dose 0.01687 M, rate +0.61 %, break-even b/a 4.43
Inert dimer, constant 3 1/M: dose 0.01254 M, rate -0.74 %, break-even b/a 3.32
b/a = 3: rate change +2.47 %
b/a = 6: rate change -1.15 %
Offset -0.5 nm/min in the law: rate change +2.45 %
Dilution by the added acid: -0.14 % of rate
OH- without HCl: 1.1e-12 M
HF used by 10 nm oxide at 1 cm2/mL (6 HF per SiO2): 0.22 %
Bath 1 K warmer, activation energy 0.35 eV: +4.66 % of rate
success
```
